# Short-channel barrier lowering from two decaying contact potentials

## Definitions and conventions

A transistor channel runs from the source at $x=0$ to the drain at $x=L$. Let $u(x)$ be the electrostatic potential along its centre line, in volts, measured from the flat level that a very long channel would have at the same gate voltage. The conduction-band edge is then $E_c=-e\,u$ up to a constant, with $e>0$. The top of the electron barrier is therefore the *minimum* of $u$, and the value of $u$ there is the amount, in volts, by which the barrier lies below its long-channel height.

Each contact adds a potential that decays into the channel:

$$u(x)=A_s e^{-x/\lambda}+A_d e^{-(L-x)/\lambda},\qquad A_s,A_d>0. \tag{1}$$

Here $\lambda$ is the $1/e$ decay length. Some definitions of the scale length contain an additional factor $\pi$, which changes the exponent when a formula is carried over. The amplitudes $A_s$ and $A_d$ are coefficients of the exponentials; in general they differ from the contact potentials.

The result to be shown is

$$\boxed{\Delta=2\sqrt{A_sA_d}\;e^{-L/(2\lambda)}},\qquad \left|\ln\frac{A_s}{A_d}\right|<\frac{L}{\lambda}, \tag{2}$$

where $\Delta$ is the minimum of $u$. The inequality is the condition for the minimum to lie inside the channel.

## First derivation: a sum with a fixed product

Call the two terms of (1) $a(x)$ and $b(x)$. In their product the position cancels:

$$ab=A_sA_d\,e^{-x/\lambda}e^{-(L-x)/\lambda}=A_sA_d\,e^{-L/\lambda}.$$

Both terms are positive, so their square roots are real, and

$$a+b=(\sqrt a-\sqrt b)^2+2\sqrt{ab}\;\ge\;2\sqrt{ab}=2\sqrt{A_sA_d}\,e^{-L/(2\lambda)}.$$

The right side does not depend on $x$. It is reached where $a=b$, that is, where

$$A_se^{-x_m/\lambda}=A_de^{-(L-x_m)/\lambda}.$$

Taking logarithms gives $\ln(A_s/A_d)=(2x_m-L)/\lambda$, hence

$$x_m=\frac L2+\frac{\lambda}{2}\ln\frac{A_s}{A_d}. \tag{3}$$

The requirement $0<x_m<L$ is the inequality in (2), which completes the proof.

The factor 2 arises because source and drain contribute equally at the barrier top, whatever their amplitudes. The exponent contains $L/2$ because the two decay distances, $x_m$ and $L-x_m$, average to $L/2$. A larger drain amplitude moves the barrier top towards the source until the contributions balance.

If the inequality is violated, the balance point lies outside the channel. Take $A_s=0.05$ V, $A_d=1.05$ V and $L=2\lambda$. Then $\ln(A_d/A_s)=3.04$ exceeds $L/\lambda=2$, and $u$ rises all the way from the source. Its smallest value is at the source edge, $0.05+1.05\,e^{-2}=0.192$ V, whereas (2) would give 0.169 V. No interior barrier remains, and (2) is then merely a lower bound on $u$.

## Second derivation: a conserved combination of potential and field

This derivation starts from the field equation and does not presuppose (1). Consider an undoped body of thickness $t$ and permittivity $\varepsilon_s$ between two identical gates at equal potential, each behind an insulator of thickness $t_i$ and permittivity $\varepsilon_i$. In subthreshold, mobile charge is neglected, so the potential obeys Laplace's equation in each layer. A very long channel has a constant potential equal to the effective gate potential. Subtracting it leaves a function $\phi(x,y)$ that obeys the same equation and vanishes on the gates.

Let $y$ be measured from the mid-plane and let $H=t/2+t_i$. Insert $\phi=u(x)Y(y)$ with $Y(0)=1$ into $\phi_{xx}+\phi_{yy}=0$ and divide by $uY$:

$$\frac{u''}{u}=-\frac{Y''}{Y}=\frac1{\lambda^2}.$$

The two ratios depend on different variables, so both are constant. An even mode that vanishes at the gate is

$$Y=\cos\frac y\lambda\ \ (0\le y\le t/2),\qquad Y=\beta\sin\frac{H-y}{\lambda}\ \ (t/2\le y\le H).$$

At $y=t/2$ the potential and the normal displacement $-\varepsilon\phi_y$ are continuous:

$$\cos\frac{t}{2\lambda}=\beta\sin\frac{t_i}{\lambda},\qquad \varepsilon_s\sin\frac{t}{2\lambda}=\varepsilon_i\beta\cos\frac{t_i}{\lambda}.$$

Dividing the second condition by the first eliminates $\beta$:

$$\tan\frac{t}{2\lambda}\,\tan\frac{t_i}{\lambda}=\frac{\varepsilon_i}{\varepsilon_s}. \tag{4}$$

The largest $\lambda$ that solves (4) belongs to the slowest decay. Far enough from both contacts this mode dominates, and the centre-line potential obeys

$$u''=\frac{u}{\lambda^2}. \tag{5}$$

In this mode $Y$ is largest at $y=0$, so the centre line is where the barrier is lowest across the body.

From here on $u$ denotes this mode alone, continued up to the contact faces, where the full potential also contains the higher modes. Now form $p=u-\lambda u'$ and $r=u+\lambda u'$. By (5),

$$p'=u'-\lambda u''=u'-\frac u\lambda=-\frac p\lambda,\qquad r'=u'+\lambda u''=u'+\frac u\lambda=\frac r\lambda.$$

Thus $p=p(0)e^{-x/\lambda}$ and $r=r(L)e^{-(L-x)/\lambda}$. Since $u=(p+r)/2$, form (1) follows, with $A_s=p(0)/2$ and $A_d=r(L)/2$. The product of $p$ and $r$ is the same at every $x$:

$$u^2-\lambda^2u'^2=pr=4A_sA_d\,e^{-L/\lambda}. \tag{6}$$

At an interior minimum $u'=0$, so $\Delta^2=4A_sA_de^{-L/\lambda}$. For positive amplitudes $u>0$, so the positive root applies, and it is (2).

The existence condition also follows. The slope is $u'=(r-p)/(2\lambda)$. With positive amplitudes $r$ grows and $p$ falls, so $u'$ changes sign at most once. It does so inside the channel if $p(0)>r(0)$ and $r(L)>p(L)$, that is, if $A_s>A_de^{-L/\lambda}$ and $A_d>A_se^{-L/\lambda}$. Together these are the inequality in (2).

## What each derivation assumes

The first derivation assumes the shape (1) and uses no field equation. The second assumes Laplace's equation and the dominance of one transverse mode, and obtains the shape. Both need positive amplitudes and an interior minimum.

The first method extends to unequal decay lengths $\lambda_s$ and $\lambda_d$, for example when the gate stack differs near the two contacts and the two exponentials are taken as a model. With $a=A_se^{-x/\lambda_s}$ and $b=A_de^{-(L-x)/\lambda_d}$, the combination free of $x$ is, with all lengths written as pure numbers in one common unit,

$$a^{\lambda_s}b^{\lambda_d}=A_s^{\lambda_s}A_d^{\lambda_d}e^{-L}.$$

Zero slope requires $a/\lambda_s=b/\lambda_d$. Call this common value $g$, so that $a+b=(\lambda_s+\lambda_d)g$. Substituting $a=\lambda_sg$ and $b=\lambda_dg$ into the invariant and solving for $g$ gives, with $\Lambda=\lambda_s+\lambda_d$,

$$u_{\min}=\Lambda\left(\frac{A_s}{\lambda_s}\right)^{\lambda_s/\Lambda}\left(\frac{A_d}{\lambda_d}\right)^{\lambda_d/\Lambda}e^{-L/\Lambda}.$$

For $\lambda_s=\lambda_d=\lambda$ this returns (2). For unequal lengths the geometric mean is weighted, and (5) with a single $\lambda$ no longer holds.

The second method gives local information instead. By (6), the potential and field at one point of the region where (5) holds fix $\Delta=\sqrt{u^2-\lambda^2u'^2}$, provided that the minimum lies in the same region. What happens inside the contacts enters through the amplitudes alone.

## Amplitudes from the contact potentials

Let the contact faces be held at $V_s$ and $V_d=V_s+V_{DS}$ above the long-channel level. Across the insulator edge the potential is taken to fall linearly to the gate. The face profile is then $V_sf(y)$ or $V_df(y)$, with $f=1$ in the body and $f=(H-y)/t_i$ in the insulator.

The transverse modes satisfy $(\varepsilon Y_n')'=-\varepsilon Y_n/\lambda_n^2$. Multiply this by $Y_m$, subtract the same expression with $m$ and $n$ exchanged, and integrate over $0<y<H$. The boundary terms vanish because $Y'=0$ at $y=0$ and $Y=0$ at $y=H$, while $\varepsilon Y'$ and $Y$ are continuous at the interface. Modes with different $\lambda$ are therefore orthogonal with weight $\varepsilon$, and the share of the lowest mode in $f$ is

$$c=\frac{\int_0^H\varepsilon fY\,dy}{M},\qquad M=\int_0^H\varepsilon Y^2dy .$$

Replace $\varepsilon Y$ in the numerator by $-\lambda^2(\varepsilon Y')'$ and integrate by parts. The boundary terms vanish again, because $f(H)=0$ and $Y'(0)=0$. Since $f'=-1/t_i$ in the insulator and zero in the body,

$$\int_0^H\varepsilon fY\,dy=\lambda^2\int_0^H f'\varepsilon Y'dy=-\frac{\lambda^2\varepsilon_i}{t_i}\,[Y(H)-Y(t/2)]=\frac{\lambda^2\varepsilon_iY_i}{t_i},$$

with $Y_i=\cos(t/2\lambda)$. Integrating the squared cosine and sine gives

$$M=\frac{\varepsilon_s}{4}\left(t+\lambda\sin\frac t\lambda\right)+\varepsilon_i\beta^2\left(\frac{t_i}{2}-\frac\lambda4\sin\frac{2t_i}{\lambda}\right),\qquad c=\frac{\lambda^2\varepsilon_iY_i}{t_iM}. \tag{7}$$

With $q=e^{-L/\lambda}$, matching the lowest mode at both faces requires

$$A_s+qA_d=cV_s,\qquad qA_s+A_d=cV_d.$$

Subtracting $q$ times the second equation from the first, and the reverse, gives

$$A_s=c\,\frac{V_s-qV_d}{1-q^2},\qquad A_d=c\,\frac{V_d-qV_s}{1-q^2}. \tag{8}$$

In a long channel these tend to $cV_s$ and $cV_d$, so that

$$\Delta\simeq2c\sqrt{V_sV_d}\,e^{-L/(2\lambda)}. \tag{9}$$

To find the error of (9), multiply the amplitudes in (8) and keep first order in $q$:

$$A_sA_d\simeq c^2V_sV_d\left[1-q\left(\frac{V_d}{V_s}+\frac{V_s}{V_d}\right)\right].$$

The square root halves the correction. The lowering from (8) therefore differs from (9), relative to (9), by about $-\tfrac q2(V_d/V_s+V_s/V_d)$.

## Drain bias and gate control

At fixed gate voltage $V_s$ is fixed and $V_d$ grows with the drain bias. Equation (9) gives

$$\frac{\partial\Delta}{\partial V_d}=c\sqrt{\frac{V_s}{V_d}}\,e^{-L/(2\lambda)}.$$

The lowering grows as the square root of $V_d$, so each further volt on the drain has less effect. The reason is the shift of the barrier top towards the source.

The gate acts differently. Raising it by $dV_g$ raises the long-channel level by the same amount, so $V_s$ and $V_d$ both fall by $dV_g$. The barrier seen from the source band edge is $B=V_s-\Delta$ in volts, and

$$\frac{\partial B}{\partial V_g}=-(1-S),\qquad S=\frac{\partial\Delta}{\partial V_s}+\frac{\partial\Delta}{\partial V_d}=c\,e^{-L/(2\lambda)}\left(\sqrt{\frac{V_d}{V_s}}+\sqrt{\frac{V_s}{V_d}}\right).$$

If the current varies as $e^{-eB/kT}$, the subthreshold swing is $(kT/e)\ln10/(1-S)$. Holding $B$ constant while the drain bias changes requires $dV_g/dV_{DS}=-(\partial\Delta/\partial V_d)/(1-S)$. A threshold shift defined at constant barrier is thus larger in magnitude than the barrier lowering at fixed gate voltage, by the factor $1/(1-S)$ for small changes.

## Worked example

Take a silicon double-gate transistor with $t=6$ nm, $t_i=2$ nm of SiO$_2$, $L=30$ nm, $V_s=0.45$ V, $V_{DS}=0.60$ V and $T=300$ K. The relative permittivities are 11.7 and 3.9.

Equation (4) gives $\lambda=4.717$ nm. Then $Y_i=0.8045$ and, with relative permittivities, $M=32.46$ nm, so

$$c=\frac{4.717^2\times3.9\times0.8045}{2\times32.46}=1.075.$$

The factor exceeds one because the higher modes together subtract from the lowest one at the contact face. The next even mode decays within 1.00 nm and is negligible at the barrier top.

The long-channel amplitudes are $A_s=0.484$ V and $A_d=1.129$ V. Since $L/\lambda=6.36$ and $|\ln(A_s/A_d)|=0.85$, the minimum is well inside the channel. With $e^{-L/(2\lambda)}=0.04158$,

$$\Delta=2\sqrt{0.4838\times1.1289}\times0.04158\ \text{V}=61.5\ \text{mV}.$$

The barrier falls from 0.450 to 0.389 eV. Its top lies at $x_m=13.0$ nm, 2 nm on the source side of the middle.

A finite-difference solution of the two-dimensional Laplace problem, which uses no modes, tests this result. Contact potentials and cross-section are held fixed while $L$ varies:

| $L$ (nm) | (9) (mV) | 2D (mV) | 2D relative to (9) |
|---|---|---|---|
| 20 | 177.4 | 173.9 | −1.99 % |
| 25 | 104.4 | 103.7 | −0.69 % |
| 30 | 61.5 | 61.3 | −0.24 % |
| 40 | 21.3 | 21.3 | −0.03 % |

The differences agree with the predicted finite-length correction to the digits shown. The 2D values are extrapolated from meshes of 0.25 and 0.125 nm, which differ by 0.045 mV at 30 nm.

Without drain bias the lowering is 40.2 mV. The mean drain effect is therefore $(61.45-40.23)/0.60=35.4$ mV/V, against 35.2 mV/V from the 2D solution. The gate-control loss is $S=0.0975$, which raises the swing from the ideal 59.5 to 66.0 mV/decade if the centre-line barrier sets the current. Current flowing nearer the gates is controlled slightly better: a classical average over the body gives about 65.5 mV/decade for emission over the barrier. For diffusive transport the barrier shape enters as well, and the swing is about 67 mV/decade. At 358 K, with $S$ held fixed, the centre-line value is 78.7 mV/decade.

## The model beside a real device

The dimensions and voltages are rough values in the regime of thin-body silicon logic transistors. The 2 nm oxide is thick for high-performance logic, where the equivalent oxide thickness is nearer 1 nm; a thinner layer of the same oxide shortens $\lambda$ (3.5 nm for 1 nm of SiO$_2$). The equivalent thickness alone does not fix $\lambda$: by (4), a 5.1 nm film of relative permittivity 20, with the same equivalent thickness of 1 nm, gives 4.5 nm.

Real contacts are not ideal equipotentials. A one-dimensional nonlinear Poisson model with contacts doped to $10^{20}$ cm$^{-3}$ and Fermi–Dirac electrons includes depletion of the contacts and electron spill into the channel. It sets $c=1$, and at the same $V_s$, $V_d$ and $L$ it reduces the lowering from 57.0 to 48.5 mV, a factor of 0.85. Applied to the two-dimensional result, this factor suggests about 52 mV, as an estimate. The value depends on the contact geometry and lies 1 to 3 mV lower in two dimensions, lowest when the gate overlaps and depletes the contacts. Amplitudes extracted from that model at two points in the channel, 0.380 and 0.892 V, reproduce its minimum of 48.5 mV through (2). The contacts thus change the amplitudes but leave the theorem intact.

The junction position matters as well. At fixed amplitudes, dopants that reach 1 nm into the channel from each side shorten $L$ by 2 nm and multiply $\Delta$ by $e^{2/(2\times4.717)}=1.24$.

Other neglected effects, for the same numbers:

- **Source-to-drain tunnelling** multiplies the current by about 1.08 in a semiclassical estimate with the transverse mass $0.19\,m_e$, the transport mass of the lowest valleys in a (100) body. The exact transmission through the same barrier gives about 1.06, and a heavier transport mass gives less.
- **Confinement** raises the channel band edge by about 11 meV for (100) body surfaces (hard walls, quantization mass $0.916\,m_e$) and by about 33 meV for (110) surfaces (mass $0.315\,m_e$). In a body of uniform thickness this shifts the long- and short-channel barriers alike, so it cancels from $\Delta$ to leading order. What remains is the average of $Y(y)$ over the subband, which makes the lowering of the subband edge about 3 % smaller than the centre-line value.
- **Breakdown in the channel.** On the centre line the field at the drain face is 1.7 MV/cm. It grows towards the oxide and, in this idealized model, diverges logarithmically at the silicon–oxide edge, where the assumed face potential violates displacement continuity. Even the centre-line value is above the rough bulk breakdown field of silicon, a few tenths of a MV/cm. That bulk criterion does not carry over to a drop confined to a few nanometres. From barrier top to drain the band edge falls by 0.99 eV, which is 0.13 eV less than the gap of 1.12 eV. In this model the channel valence band at the barrier top therefore does not overlap the drain conduction band, and an electron starting at the barrier top gains less than the gap energy. Gap narrowing in the doped drain would reduce this margin.
- **The gate oxide** carries a vertical field of 5.3 MV/cm at the drain face, about half the rough breakdown field of good SiO$_2$; near the silicon edge the lateral field adds to it. The estimated tunnelling transmission of the oxide, for a rough barrier of 3.1 eV and a mass of $0.4\,m_e$, is $1\times10^{-9}$, against a Boltzmann factor of $4\times10^{-6}$ for the channel barrier measured from the source Fermi level, which lies 0.065 eV above the source band edge in the doped-contact model. These are exponential factors, not currents; a leakage comparison also needs the areas and the electron supply.

For a fixed cross-section and fixed amplitudes, halving the lowering takes an additional length $2\lambda\ln2=6.5$ nm. This rule holds while the barrier top stays inside the channel and mobile charge there is negligible. At fixed contact potentials the amplitudes (8) themselves change with $L$, so the rule also needs $L\gg\lambda$: starting from $L=15$ nm the halving takes 7.0 nm, and from $L=10$ nm it takes 8.0 nm. The remaining computed values are in the numerical output below.

## Values computed for the example and the checks

```
Body, oxide, channel length: 6.0, 2.0, 30.0 nm
Relative permittivity, body and oxide: 11.7, 3.9
V_s, V_DS, V_d: 0.45, 0.60, 1.05 V
Temperature: 300 K; kT: 0.02585 eV
Theorem, worst relative error in 30 cases: 4.4e-16
Failing case (A_s=0.05 V, A_d=1.05 V, L=2 lam): true minimum 0.1921 V, formula 0.1686 V
Decay length lam, mode equation: 4.7166 nm
Decay length lam, matrix eigenvalue: 4.7166 nm
Decay length of second even mode: 1.0026 nm
Mode at interface Y_i: 0.8045
Mode norm M: 32.4592 nm
Centre-line factor c: 1.0751
A_s, A_d (long channel): 0.4838, 1.1289 V
L/lam: 6.3605; |ln(A_s/A_d)|: 0.8473
exp(-L/(2 lam)): 0.04158
Minimum position, formula and 2D: 13.002, 12.994 nm
L=20 nm: lowering formula 177.39 mV, 2D 173.86 mV, difference -1.99 %, predicted -1.99 %
L=25 nm: lowering formula 104.41 mV, 2D 103.69 mV, difference -0.69 %, predicted -0.69 %
L=30 nm: lowering formula 61.45 mV, 2D 61.31 mV, difference -0.24 %, predicted -0.24 %
L=40 nm: lowering formula 21.29 mV, 2D 21.28 mV, difference -0.03 %, predicted -0.03 %
2D mesh shift, 0.25 to 0.125 nm: -0.0448 mV
lam from 2D lowering at 30 and 40 nm: 4.7260 nm
Long-channel and lowered barrier: 0.4500, 0.3885 eV
Lowering at V_DS=0, formula and 2D: 40.23, 40.16 mV
Mean drain effect, formula and 2D: 35.37, 35.24 mV/V
Gate-control loss S, formula and 2D: 0.0975, 0.0974
Swing at 300 K and 358 K: 66.0, 78.7 mV/decade
Contact doping: 1.0e+20 cm^-3
Contact Fermi level above band edge: 0.0653 eV
1D lowering, ideal contacts: 57.02 mV
1D lowering, doped contacts and electrons: 48.45 mV
Ratio of these two: 0.850
Effective A_s, A_d in that model: 0.3804, 0.8923 V
Theorem with effective amplitudes: 48.45 mV
Transverse and longitudinal mass: 0.19, 0.916 m_e
Current factor from source-drain tunnelling: 1.076
Confinement energy, hard-wall body: 11.4 meV
Gap: 1.12 eV; margin to band overlap: 0.131 eV
Lateral field at drain face: 1.71 MV/cm
Oxide field at drain corner: 5.25 MV/cm
Oxide barrier and mass (rough): 3.1 eV, 0.4 m_e
Oxide tunnelling transmission: 9.6e-10
Boltzmann factor of channel barrier: 3.7e-06
```
